# Drain share of the channel charge in a p-channel MOSFET with field-dependent mobility

## Problem

A model silicon pMOS transistor has channel length $L$ = 0.18 µm and width $W$ = 10 µm. Assumed model parameters:

- gate capacitance per area $C_{ox}$ = 0.0085 F/m²
- threshold magnitude $|V_T|$ = 0.5 V, constant along the channel
- critical field $E_c$ = 10 V/µm in the hole velocity $v=\mu E/(1+E/E_c)$, with $\mu$ constant

Bias: $V_{SG}$ = 1.5 V, $V_{SD}$ = 0.6 V. Source and body are held at fixed potential.

Find

1. the weight $w(x)$ with which channel charging current goes to the drain;
2. the intrinsic capacitances $C_{dg}$ and $C_{dd}$;
3. the drain charging current for a gate signal of amplitude 10 mV at 1 GHz;
4. the error in $C_{dg}$ if (i) $w$ is replaced by $x/L$, or (ii) $w$ is put inside the bias derivative.

**Premises.** Gradual channel, drift current, no body effect, signals kept to first order in the time derivative.

**Conventions.**

- $x$ runs from source (0) to drain ($L$). $V(x)\ge 0$ is the potential drop from the source, so $E=dV/dx$.
- $U=V_{SG}-|V_T|$ and $D=V_{SD}$. The hole charge per area is $Q_i=C_{ox}(U-V)>0$.
- $I$ is the hole current towards the drain. Terminal currents count positive into the device, so $i_D=-I(L)$ and $i_S=I(0)$.
- Node voltages $v_k$ are referred to the source: $v_G=-V_{SG}$, $v_D=-V_{SD}$.
- The charging part of $i_D$ is $C_{dd}\,\dot v_D-C_{dg}\,\dot v_G$.

## Solution

### 1. The weight

Current and continuity:

$$I\left(1+\frac{1}{E_c}\frac{\partial V}{\partial x}\right)=g\,\frac{\partial V}{\partial x},\qquad g=W\mu C_{ox}(U-V),\qquad \frac{\partial I}{\partial x}=-W\frac{\partial Q_i}{\partial t}.$$

Perturb the dc solution: $I_0+i$, $V_0+v$, $U+u$. To first order,

$$i\left(1+\frac{V_0'}{E_c}\right)=\frac{\partial}{\partial x}\left[\left(g-\frac{I_0}{E_c}\right)v\right]+\frac{\partial g}{\partial U}\,u\,V_0'.$$

Here $I_0$ is constant in $x$, which lets it enter the bracket. Integrate from 0 to $L$. The right side depends on the terminal voltages alone, so it has the same value as for a dc change, where $i=i_{dc}$ is uniform:

$$\int_0^L i\left(1+\frac{V_0'}{E_c}\right)dx=i_{dc}\left(L+\frac{D}{E_c}\right).$$

Insert $i(x)=i(L)+W\int_x^L \dot Q_i\,dx'$ and exchange the order of integration:

$$i(L)=i_{dc}-W\int_0^L w\,\dot Q_i\,dx,\qquad \boxed{w(x)=\frac{x+V_0(x)/E_c}{L+D/E_c}}$$

The drain receives the charging current $W\int w\,\dot Q_i\,dx$, and the source $W\int(1-w)\,\dot Q_i\,dx$. To first order in the time derivative, $\dot Q_i=\sum_k(\partial Q_i/\partial v_k)\,\dot v_k$ with $Q_i$ taken from the dc solution at fixed $x$. Hence

$$C_{dg}=-W\int_0^L w\,\frac{\partial Q_i}{\partial v_G}\,dx,\qquad C_{dd}=+W\int_0^L w\,\frac{\partial Q_i}{\partial v_D}\,dx .$$

The weight stands outside the derivative, because it comes from the unperturbed state.

### 2. The dc profile

From here on $V$ means the dc solution. Put $V_c=E_cL$ and write $I_0=(W\mu C_{ox}/L)\,j$. Integrating the current equation from the source gives

$$j\left(\frac{x}{L}+\frac{V}{V_c}\right)=UV-\frac{V^2}{2},\qquad j=\frac{UD-D^2/2}{1+D/V_c}.$$

Dividing by the same relation at the drain expresses the weight through $V$:

$$w=\frac{V(2U-V)}{D(2U-D)}.$$

With $b=j/V_c$, the root that vanishes at the source is

$$V=U-b-\sqrt{(U-b)^2-2j\,x/L},\qquad dx=\frac{L}{j}(U-V-b)\,dV.$$

Values:

- $U$ = 1.00 V
- $V_c$ = 1.80 V
- $j$ = 0.315 V²
- $b$ = 0.175 V
- $U-D-b$ = 0.225 V, which is positive, so the field is finite up to the drain

| $x/L$ | $V$ (V) | $w$ |
|---|---|---|
| 1/4 | 0.102 | 0.230 |
| 1/2 | 0.220 | 0.467 |
| 3/4 | 0.369 | 0.716 |

Inside the channel $w<x/L$, since

$$\frac{x}{L}-w=\frac{wD-V}{V_c}=\frac{V(D-V)}{V_c(2U-D)}>0 .$$

### 3. Capacitances

Differentiate the profile equation at fixed $x$:

$$\frac{\partial V}{\partial U}=\frac{wD-V}{U-V-b},\qquad \frac{\partial V}{\partial D}=\frac{(U-D-b)\,w}{U-V-b}.$$

For the gate, $\partial Q_i/\partial v_G=-C_{ox}(1-\partial V/\partial U)$. For the drain, $\partial Q_i/\partial v_D=C_{ox}\,\partial V/\partial D$. Change the variable from $x$ to $V$; the denominators cancel. With $C_0=WLC_{ox}$,

$$C_{dg}=\frac{C_0}{j}\int_0^D w\,(U-b-wD)\,dV=\frac{C_0}{j}\left[(U-b)A_1-D A_2\right],$$

$$C_{dd}=\frac{C_0}{j}(U-D-b)\,A_2,$$

$$A_1=\int_0^D w\,dV=\frac{D(3U-D)}{3(2U-D)},\qquad A_2=\int_0^D w^2\,dV=\frac{D(20U^2-15UD+3D^2)}{15(2U-D)^2}.$$

Values:

- $C_0$ = 15.3 fF
- $A_1$ = 0.343 V, $A_2$ = 0.247 V
- $C_{dg}$ = **6.55 fF** = 0.428 $C_0$
- $C_{dd}$ = **2.69 fF** = 0.176 $C_0$

**Check by total charge.** The weight $1-w$ gives the source part

$$C_{sg}=\frac{C_0}{j}\left[(U-b)(D-A_1)-D(A_1-A_2)\right],$$

here 7.50 fF. The sum is

$$C_{dg}+C_{sg}=\frac{C_0D}{j}(U-b-A_1),$$

here 14.1 fF. It equals the derivative of the total channel charge $W\int_0^L Q_i\,dx$ with respect to $U$, as charge conservation requires.

**Check by limit.** For $E_c\to\infty$ and then $D\to U$, the formula gives $C_{dg}\to\frac{4}{15}C_0$.

### 4. Drain charging current

The drain voltage is held fixed, so the charging part of $i_D$ is $-C_{dg}\,\dot v_G$. For frequency $f$ and gate amplitude $\hat v$, its amplitude is

$$\hat\imath=2\pi f\,C_{dg}\,\hat v .$$

With $f$ = 1 GHz and $\hat v$ = 10 mV, $\hat\imath$ = **0.412 µA**. This is the part in quadrature with the gate voltage; $i_{dc}$ supplies the in-phase part.

### 5. Two wrong partitions

**(i) Weight $x/L$.** Add the difference $x/L-w$ found above to the weight in the gate integral:

$$\Delta_1=\frac{C_0}{jV_c}\int_0^D\frac{V(D-V)}{2U-D}(U-b-wD)\,dV$$

$$\phantom{\Delta_1}=\frac{C_0D^3}{6jV_c(2U-D)}\left[U-b-\frac{D(10U-3D)}{10(2U-D)}\right].$$

The integrand is positive inside the channel, because $w\le1$ and $U-D-b>0$. So $x/L$ overstates $C_{dg}$, here by 0.329 fF, or 5.01 percent of the correct value.

**(ii) Weight inside the derivative.** Differentiating $W\int wQ_i\,dx$ with respect to $U$ adds the term $W\int Q_i\,(\partial w/\partial U)\,dx$. At fixed $x$ and $D$,

$$\frac{\partial w}{\partial U}=\frac{1}{V_c+D}\frac{\partial V}{\partial U},$$

so the added term is

$$\Delta_2=\frac{C_0}{j(V_c+D)}\int_0^D(U-V)(wD-V)\,dV=\frac{C_0D^2}{6V_c(2U-D)}.$$

Here $\Delta_2$ = 0.364 fF, or 5.56 percent of the correct $C_{dg}$.

**No drain charge function.** Suppose a function $Q_D(U,D)$ had $C_{dg}=\partial Q_D/\partial U$ and $C_{dd}=-\partial Q_D/\partial D$. Equality of its mixed derivatives would require $\partial C_{dg}/\partial D+\partial C_{dd}/\partial U=0$. The closed forms give instead

$$\frac{\partial C_{dg}}{\partial D}+\frac{\partial C_{dd}}{\partial U}=-\frac{C_0D\,(A_1-A_2)}{j(V_c+D)} .$$

Inside the channel $0<w<1$, so $A_1>A_2$ and the right side is not zero; here it is −1.17 fF/V. In this model with finite $E_c$, the two drain capacitances are therefore not derivatives of one drain charge.

## Result

| Quantity | Value |
|---|---|
| $w$ at mid-channel | 0.467 |
| $C_{dg}$ | 6.55 fF |
| $C_{dd}$ | 2.69 fF |
| drain charging current amplitude | 0.412 µA |
| $C_{dg}$ with weight $x/L$ | 6.88 fF |
| $C_{dg}$ with $w$ inside the derivative | 6.92 fF |